**Allen's lowest-order electron-phonon resistivity as a Kohler-Ziman upper bound**

For the linearized Boltzmann equation Cψ = X with X = v_x(−∂f/∂ε) and equilibrium phonons, every trial function χ gives ρ_B ≤ (V/2)⟨χ,Cχ⟩/⟨X,χ⟩², and χ = v_x with energy-independent Fermi-surface data gives ρ_LOVA = 4π/(ω_p²τ), 1/τ = 4πT∫dΩ Ω⁻¹ α²_trF (x/sinh x)² ≤ 2πλ_trT, x = Ω/2T. Here C is the collision operator, V the cell volume, ω_p the Drude plasma frequency, α²_trF the transport spectral function and λ_tr = 2∫α²_trF/Ω, in Hartree units. On a small dense model the program asserts detailed balance, the linearization against finite differences of the nonlinear collision term, a single zero mode, the bound and the exact gap identity for the trial v_x and 160 randomly perturbed solutions. For a square-lattice model with two phonon modes it asserts that the directly summed trial value equals Allen's formula, that ρ_B < ρ_3 < ρ_LOVA < the linear law at six temperatures (ρ_3 uses three trial functions), that the high-temperature series holds, and that ρ_LOVA/ρ_B approaches the elastic limit roughly as T⁻². It also asserts the closed-form ratio x(1 + ⅔sinh²x)/(sinh x cosh x) for an Einstein mode with constant coupling, and that on a half-filled chain the Fermi-level formula falls below ρ_B while the full functional stays above. The output shows λ_tr = 0.4749 and, at T = 10⁻³ Ha (316 K), 17.8, 16.7, 14.8 and 14.7 µΩ cm for the linear law, ρ_LOVA, ρ_3 and ρ_B. The ratio ρ_LOVA/ρ_B tends to 1.151 at high temperature, and the chain violation is 1.29×10⁻³ relative to the Fermi-level formula for t = 0.05 Ha.

## Program and output

```python
# Result under test (Hartree units, hbar = e = k_B = 1, equilibrium phonons):
#   Boltzmann equation C psi = X, X = v_x(-df/de), sigma = (2/V)<X,psi>,
#   <a,Cb> = (1/2T) sum P (a-a')(b-b'), P = W f(1-f'), W = golden-rule rate.
#   Any trial chi: rho_B <= (V/2)<chi,C chi>/<X,chi>^2.  chi = v_x with
#   energy-independent Fermi-surface data gives rho_LOVA = 4 pi/(wp^2 tau),
#   1/tau = 4 pi T int dW/W a2trF(W) (x/sinh x)^2 <= 2 pi lambda_tr T, x = W/2T.
# Symbols: w = patch DOS weight (per spin, per cell), v = v_x, H = energy-ladder
# spacing, modes = [(m, |g|^2 matrix)] with phonon frequency m*H, V = cell volume.
import numpy as np
import sympy as sp
from scipy.special import expit, ellipk
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy import constants as sc

pi = np.pi
t, a, c, G, H = 0.04, 6.0, 8.0, 6e-3, 4e-4
mu, V = -t, a * a * c
occ = lambda e, T: expit(-e / T)
emp = lambda e, T: expit(e / T)
bose = lambda om, T: 1 / np.expm1(om / T)

def surface(M):
    th = (np.arange(M) + 0.5) * 2 * pi / M
    k = np.array([brentq(lambda r: -2 * t * (np.cos(r * np.cos(q)) + np.cos(r * np.sin(q))) - mu,
                         0, pi / max(abs(np.cos(q)), abs(np.sin(q))), xtol=1e-14) for q in th])
    kx, ky = k * np.cos(th), k * np.sin(th)
    w = (2 * pi / M) * k / (2 * t * (np.sin(kx) * np.cos(th) + np.sin(ky) * np.sin(th))) / (2 * pi) ** 2
    d2 = (np.cos(kx) - np.cos(ky)) ** 2
    s = (2 - np.cos(kx[:, None] - kx) - np.cos(ky[:, None] - ky)) / 4
    return w, 2 * t * a * np.sin(kx), d2, [(1, G**2 * (1 - s)), (3, G**2 * np.outer(d2, d2))]

def collision(T, e, w, modes):
    parts, diag = [], np.zeros((len(e), len(w)))
    for m, g2 in modes:
        p = (2 * pi * bose(m * H, T) * occ(e[:-m], T) * emp(e[m:], T) / T)[:, None]
        K = g2 * np.outer(w, w)
        rs = K.sum(1)
        parts.append((m, p, K, rs))
        diag[:-m] += p * rs
        diag[m:] += p * rs
    def apply(y):
        out = diag * y
        for m, p, K, rs in parts:
            out[:-m] -= p * (y[m:] @ K)
            out[m:] -= p * (y[:-m] @ K)
        return out
    return apply, diag

def pcg(apply, diag, X):
    y, r = np.zeros_like(X), X.copy()
    z = r / diag
    p, rz = z.copy(), np.sum(r * z)
    start = rz
    for _ in range(400):
        Ap = apply(p)
        al = rz / np.sum(p * Ap)
        y, r = y + al * p, r - al * Ap
        z = r / diag
        new = np.sum(r * z)
        if new < 1e-24 * start:
            break
        p, rz = z + new / rz * p, new
    assert np.sum((apply(y) - X) ** 2 / diag) < 1e-20 * start
    return y

def solve(T, w, v, d2, modes, refine=1):
    """rho: exact Boltzmann, trial v_x, three-function trial; and 1/tau of the trial."""
    noff = refine * max(1, int(np.ceil(2 * H / T)))
    de, nmax = H / noff, int(np.ceil(32 * T / H)) + 3
    S, Q, b = 0.0, np.zeros((3, 3)), np.zeros(3)
    for j in range(noff):
        e = H * (np.arange(-nmax, nmax + 1) + (j + 0.5) / noff)
        apply, diag = collision(T, e, w, modes)
        X = np.outer(occ(e, T) * emp(e, T) / T, w * v)
        S += de * np.sum(X * pcg(apply, diag, X))
        one = np.ones_like(e)
        basis = [np.outer(one, v), np.outer(one, v * d2), np.outer((e / T) ** 2, v)]
        for i, u in enumerate(basis):
            Cu = apply(u)
            b[i] += de * np.sum(X * u)
            Q[i] += [de * np.sum(y * Cu) for y in basis]
    return V / (2 * S), V * Q[0, 0] / (2 * b[0] ** 2), V / (2 * b @ np.linalg.solve(Q, b)), Q[0, 0] / b[0]

# ---- small dense model: detailed balance, linearization, spectrum, bound, gap identity
T = 1e-3
ws, vs, ds, ms = surface(8)
e = H * (np.arange(-20, 21) + 0.3)
R = 0
for m, g2 in ms:   # R[s,s'] : rate s -> s', absorption (up) and emission (down)
    n = bose(m * H, T)
    R = R + 2 * pi * np.kron(n * np.eye(len(e), k=m) + (n + 1) * np.eye(len(e), k=-m), g2)
E, W = np.repeat(e, 8), np.tile(ws, len(e))
f0, h0 = occ(E, T), emp(E, T)
P = np.outer(W * f0, W * h0) * R
assert np.abs(P - P.T).max() < 1e-13 * P.max()
def dfdt(f):
    return (1 - f) * (R.T @ (W * f)) - f * (R @ (W * (1 - f)))
rng = np.random.default_rng(1)
phi, eta = rng.normal(size=E.size), 1e-3 * T
fd = -W * (dfdt(f0 + eta * f0 * h0 * phi / T) - dfdt(f0 - eta * f0 * h0 * phi / T)) / (2 * eta)
apply, diag = collision(T, e, ws, ms)
assert np.abs(fd - apply(phi.reshape(-1, 8)).ravel()).max() < 1e-8 * np.abs(fd).max()
Cd = (np.diag(P.sum(1)) - P) / T
assert np.abs(fd - Cd @ phi).max() < 1e-8 * np.abs(fd).max()
scale = 1 / np.sqrt(np.diag(Cd))
ev, U = np.linalg.eigh(Cd * np.outer(scale, scale))
assert abs(ev[0]) < 1e-12 and ev[1] > 1e-4
Xd = W * np.tile(vs, len(e)) * f0 * h0 / T
assert abs(Xd.sum()) < 1e-12 * np.abs(Xd).sum()
psi = scale * (U[:, 1:] @ ((U[:, 1:].T @ (scale * Xd)) / ev[1:]))
S = Xd @ psi
assert abs(np.sum(Xd * pcg(apply, diag, Xd.reshape(-1, 8)).ravel()) / S - 1) < 1e-10
trials = [np.tile(vs, len(e))] + [psi + amp * np.abs(psi).max() * rng.normal(size=E.size)
                                  for amp in (1e-3, 1e-2, 0.1, 0.3) for _ in range(40)]
for chi in trials:
    excess = (chi @ Cd @ chi) * S / (Xd @ chi) ** 2 - 1
    delta = chi * S / (Xd @ chi) - psi
    assert excess > 0 and abs(excess - delta @ Cd @ delta / S) < 1e-9 * (1 + excess)
chi = 2.5 * psi + 7.0
assert abs((chi @ Cd @ chi) * S / (Xd @ chi) ** 2 - 1) < 1e-9

# ---- thermal integrals, occupation identity, series
for y in (0.3, 1.0, 5.0):
    n = bose(y, 1.0)
    up = quad(lambda u: occ(u, 1) * emp(u + y, 1), -60, 60, points=[-y, 0])[0]
    dn = quad(lambda u: occ(u, 1) * emp(u - y, 1), -60, 60, points=[0, y])[0]
    assert abs(up - y * (n + 1)) < 1e-8 and abs(dn - y * n) < 1e-8
    u = np.linspace(-8, 8, 33)
    rate = (n * emp(u + y, 1) + (n + 1) * emp(u - y, 1)) / emp(u, 1)
    assert np.allclose(n * emp(u + y, 1) / emp(u, 1), n + occ(u + y, 1), rtol=1e-10)
    assert np.allclose(rate, (1 + np.cosh(u)) / (np.cosh(y) + np.cosh(u)) / np.tanh(y / 2), rtol=1e-10)
x = sp.symbols('x')
assert sp.expand(sp.series((x / sp.sinh(x))**2, x, 0, 6).removeO() - (1 - x**2 / 3 + x**4 / 15)) == 0
gap = x * (1 + 2 * sp.sinh(x)**2 / 3) / (sp.sinh(x) * sp.cosh(x))
assert sp.expand(sp.series(gap, x, 0, 6).removeO() - (1 + (2 * x)**4 / 180)) == 0

# ---- worked example
w, v, d2, modes = surface(64)
NF, D = w.sum(), np.sum(w * v * v)
assert abs(NF / (ellipk(1 - (mu / (4 * t)) ** 2) / (2 * pi**2 * t)) - 1) < 1e-5
edge = np.arccos(-mu / (2 * t) - 1)   # Fermi-sea integral of the band curvature
sea = quad(lambda ky: 4 * t * a * a * np.sqrt(max(0.0, 1 - (-mu / (2 * t) - np.cos(ky)) ** 2)),
           -edge, edge)[0] / (2 * pi) ** 2
assert abs(D / sea - 1) < 1e-5
wp2 = 8 * pi * D / V
om = np.array([m * H for m, _ in modes])
Atr = np.array([np.sum(np.outer(w, w) * g2 * (v[:, None] - v) ** 2) / (2 * D) for _, g2 in modes])
lam = np.array([2 * (w @ g2 @ w) / NF for _, g2 in modes]) / om
lam_m = 2 * Atr / om
ltr = lam_m.sum()
m2, m4 = lam_m @ om**2 / ltr, lam_m @ om**4 / ltr
allen = lambda T: 4 * pi * T * np.sum(Atr / om * (om / (2 * T) / np.sinh(om / (2 * T))) ** 2)
print(f"t = {t} Ha, mu = {mu} Ha, a = {a} bohr, c = {c} bohr, V = {V:.0f} bohr^3")
print(f"omega1 = {om[0]:.1e} Ha, omega2 = {om[1]:.1e} Ha, G = {G:.1e} Ha")
print(f"N_F = {NF:.5f} 1/Ha per spin per cell")
print(f"<v_x^2> = {D / NF:.5f} a.u., N_F<v_x^2> = {D:.5f} a.u.")
print(f"omega_p = {np.sqrt(wp2):.5f} Ha, 4pi/omega_p^2 = {4 * pi / wp2:.3f} a.u.")
print(f"a2trF delta weights = {Atr[0]:.5e} Ha, {Atr[1]:.5e} Ha")
print(f"lambda by mode = {lam[0]:.4f}, {lam[1]:.4f}; total = {lam.sum():.4f}")
print(f"lambda_tr by mode = {lam_m[0]:.4f}, {lam_m[1]:.4f}; total = {ltr:.4f}")
print(f"<Omega^2> = {m2:.4e} Ha^2, <Omega^4> = {m4:.4e} Ha^4")
print("T[Ha] 1/tau[Ha] 2pi*ltr*T[Ha] rhoLOVA rho3 rhoB [a.u.] LOVA/B")
res = {}
for T in (2e-4, 4e-4, 1e-3, 2e-3, 4e-3, 8e-3):
    rB, r1, r3, g = res[T] = solve(T, w, v, d2, modes)
    assert abs(g / allen(T) - 1) < 1e-9 and abs(r1 / (4 * pi / wp2 * allen(T)) - 1) < 1e-9
    assert rB < r3 < r1 < 4 * pi / wp2 * 2 * pi * ltr * T
    print(f"{T:.0e} {g:.5e} {2 * pi * ltr * T:.5e} {r1:.5f} {r3:.5f} {rB:.5f} {r1 / rB:.5f}")
assert abs(solve(2e-4, w, v, d2, modes, refine=2)[0] / res[2e-4][0] - 1) < 1e-8
T = 4e-3   # next series term is 2 x^6/189, about 1e-7 here
ser = 1 - m2 / (12 * T**2) + m4 / (240 * T**4)
assert abs(res[T][3] / (2 * pi * ltr * T) - ser) < 3e-7
for T in (1e-3, 4e-3):
    print(f"T = {T:.0e} Ha: (1/tau)/(2pi ltr T) = {res[T][3] / (2 * pi * ltr * T):.6f}, "
          f"<O2>/12T^2 = {m2 / (12 * T**2):.6f}, <O4>/240T^4 = {m4 / (240 * T**4):.6f}")
K = sum(2 * pi * g2 * 2 / (m * H) for m, g2 in modes) * np.outer(w, w)
L = np.diag(K.sum(1)) - K
rel = (v @ L @ v) * ((w * v) @ np.linalg.lstsq(L, w * v, rcond=1e-10)[0]) / D**2
dev = [res[T][1] / res[T][0] - rel for T in (4e-3, 8e-3)]
assert rel > 1.02 and abs(dev[1]) < (om[1] / 8e-3) ** 2 / 12 and 3 < dev[0] / dev[1] < 5
print(f"elastic-limit rhoLOVA/rhoB = {rel:.5f}; deviation ratio T=4e-3 over 8e-3 = {dev[0] / dev[1]:.3f}")
au_rho = sc.hbar * sc.physical_constants['Bohr radius'][0] / sc.e**2 * 1e8
au_fs = sc.physical_constants['atomic unit of time'][0] * 1e15
T = 1e-3
rB, r1, r3, g = res[T]
print(f"atomic unit of resistivity = {au_rho:.4f} microohm cm")
print(f"T = {T:.0e} Ha = {T * sc.physical_constants['hartree-kelvin relationship'][0]:.2f} K")
for o in om:
    print(f"  x = {o / (2 * T):.2f}: (x/sinh x)^2 = {(o / (2 * T) / np.sinh(o / (2 * T))) ** 2:.5f}")
print(f"  tau = {1 / g:.2f} a.u. = {au_fs / g:.3f} fs, v_rms*tau = {np.sqrt(2 * D / NF) / g:.1f} bohr")
lin = 4 * pi / wp2 * 2 * pi * ltr * T
print(f"  linear law = {lin:.5f} a.u. = {lin * au_rho:.3f} microohm cm")
print(f"  rhoLOVA = {r1 * au_rho:.3f}, rho3 = {r3 * au_rho:.3f}, rhoB = {rB * au_rho:.3f} microohm cm")

# ---- Einstein mode, constant coupling: closed-form gap against the ladder solution
for T in (8e-4, 2e-4, 1e-4, 5e-5):
    rB, r1, _, _ = solve(T, w, v, d2, [(1, G**2 * np.ones((64, 64)))])
    y = H / (2 * T)
    assert abs(r1 / rB / (y * (1 + 2 * np.sinh(y)**2 / 3) / (np.sinh(y) * np.cosh(y))) - 1) < 1e-8
    print(f"Einstein, constant g: x = {y:.2f}, rhoLOVA/rhoB = {r1 / rB:.6f}, 2x/3 = {2 * y / 3:.4f}")

# ---- half-filled chain with full energy dependence (g and lattice constant cancel)
oc, T = 5e-4, 2e-3
for tc in (0.05, 0.10):
    dos = lambda q: 1 / (pi * np.sqrt(4 * tc**2 - q * q))
    n = bose(oc, T)
    gam = lambda q: 2 * pi * (dos(q + oc) * n * emp(q + oc, T) + dos(q - oc) * (n + 1) * emp(q - oc, T)) / emp(q, T)
    avg = lambda F: quad(lambda u: occ(u, 1) * emp(u, 1) * dos(u * T) * (4 * tc**2 - (u * T)**2) * F(u * T),
                         -40, 40, points=[0], epsabs=0, epsrel=1e-11, limit=200)[0]
    rB, rvar = 1 / avg(lambda q: 1 / gam(q)), avg(gam) / avg(lambda q: 1.0) ** 2
    rA = 4 * pi / T * oc * n * (n + 1) * dos(0) / (dos(0) * 4 * tc**2)
    est = pi**2 * T**2 / (12 * tc**2)
    assert rA < rB < rvar
    assert abs(rB / rA - 1 - est + (oc / T) ** 4 / 180) < 0.03 * est
    print(f"chain t = {tc} Ha, omega = {oc:.0e} Ha, T = {T:.0e} Ha:")
    print(f"  rhoB/rhoAllen-1 = {rB / rA - 1:.4e}, pi^2T^2/12t^2 = {est:.4e}, "
          f"(w/T)^4/180 = {(oc / T) ** 4 / 180:.2e}, rho[v]/rhoB-1 = {rvar / rB - 1:.3e}")
print("success")
```

Running it gives:

```
t = 0.04 Ha, mu = -0.04 Ha, a = 6.0 bohr, c = 8.0 bohr, V = 288 bohr^3
omega1 = 4.0e-04 Ha, omega2 = 1.2e-03 Ha, G = 6.0e-03 Ha
N_F = 3.54777 1/Ha per spin per cell
<v_x^2> = 0.14759 a.u., N_F<v_x^2> = 0.52363 a.u.
omega_p = 0.21376 Ha, 4pi/omega_p^2 = 275.003 a.u.
a2trF delta weights = 4.73968e-05 Ha, 1.42733e-04 Ha
lambda by mode = 0.3393, 0.3002; total = 0.6395
lambda_tr by mode = 0.2370, 0.2379; total = 0.4749
<Omega^2> = 8.0122e-07 Ha^2, <Omega^4> = 1.0516e-12 Ha^4
T[Ha] 1/tau[Ha] 2pi*ltr*T[Ha] rhoLOVA rho3 rhoB [a.u.] LOVA/B
2e-04 2.42436e-04 5.96743e-04 0.06667 0.06265 0.06137 1.08633
4e-04 8.45068e-04 1.19349e-03 0.23240 0.21375 0.21109 1.10094
1e-03 2.79687e-03 2.98371e-03 0.76915 0.68295 0.67805 1.13436
2e-03 5.86943e-03 5.96743e-03 1.61411 1.41927 1.40824 1.14619
4e-03 1.18853e-02 1.19349e-02 3.26848 2.86598 2.84278 1.14975
8e-03 2.38448e-02 2.38697e-02 6.55740 5.74575 5.69871 1.15068
T = 1e-03 Ha: (1/tau)/(2pi ltr T) = 0.937377, <O2>/12T^2 = 0.066768, <O4>/240T^4 = 0.004381
T = 4e-03 Ha: (1/tau)/(2pi ltr T) = 0.995844, <O2>/12T^2 = 0.004173, <O4>/240T^4 = 0.000017
elastic-limit rhoLOVA/rhoB = 1.15100; deviation ratio T=4e-3 over 8e-3 = 3.962
atomic unit of resistivity = 21.7398 microohm cm
T = 1e-03 Ha = 315.78 K
  x = 0.20: (x/sinh x)^2 = 0.98677
  x = 0.60: (x/sinh x)^2 = 0.88817
  tau = 357.54 a.u. = 8.649 fs, v_rms*tau = 194.3 bohr
  linear law = 0.82053 a.u. = 17.838 microohm cm
  rhoLOVA = 16.721, rho3 = 14.847, rhoB = 14.741 microohm cm
Einstein, constant g: x = 0.25, rhoLOVA/rhoB = 1.000337, 2x/3 = 0.1667
Einstein, constant g: x = 1.00, rhoLOVA/rhoB = 1.059171, 2x/3 = 0.6667
Einstein, constant g: x = 2.00, rhoLOVA/rhoB = 1.431944, 2x/3 = 1.3333
Einstein, constant g: x = 4.00, rhoLOVA/rhoB = 2.670246, 2x/3 = 2.6667
chain t = 0.05 Ha, omega = 5e-04 Ha, T = 2e-03 Ha:
  rhoB/rhoAllen-1 = 1.2880e-03, pi^2T^2/12t^2 = 1.3159e-03, (w/T)^4/180 = 2.17e-05, rho[v]/rhoB-1 = 3.108e-05
chain t = 0.1 Ha, omega = 5e-04 Ha, T = 2e-03 Ha:
  rhoB/rhoAllen-1 = 3.0551e-04, pi^2T^2/12t^2 = 3.2899e-04, (w/T)^4/180 = 2.17e-05, rho[v]/rhoB-1 = 2.367e-05
success
```
